# Bound levels and defect bandwidth of a periodically repeated single-site defect: test program

```python
"""
Result under test: a tight-binding chain (on-site energy 0, hopping -t)
with an on-site shift U < 0 on every N-th site has levels below the host band,
    E = -2 t cosh(kappa),
    2 t sinh(kappa) (cosh(N kappa) - cos(theta)) = |U| sinh(N kappa),
where theta is the Bloch phase per cell. The width of the defect band tends to
    W = 4 U^2 / sqrt(4 t^2 + U^2) * exp(-kappa0 N),  2 t sinh(kappa0) = |U|,
and kappa0 is the amplitude decay rate (per site) of the isolated state.
Energies are in eV and lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc

t = 2.0            # hopping, eV
spacing = 0.27     # site spacing, nm
U = -1.6           # defect shift, eV


def cell_levels(shift, N, theta):
    """All levels of one cell with Bloch phase theta, by diagonalization."""
    H = np.zeros((N, N), dtype=complex)
    H[0, 0] = shift
    for n in range(N - 1):
        H[n, n + 1] -= t
        H[n + 1, n] -= t
    H[N - 1, 0] -= t * np.exp(1j * theta)
    H[0, N - 1] -= t * np.exp(-1j * theta)
    return np.linalg.eigvalsh(H)


def bound_level(strength, N, theta):
    """Root of the exact equation for an attractive shift -strength."""
    def mismatch(kappa):
        y = np.exp(-N * kappa)
        ratio = (1 - 2 * np.cos(theta) * y + y * y) / (1 - y * y)
        return 2 * t * np.sinh(kappa) * ratio - strength
    return -2 * t * np.cosh(brentq(mismatch, 1e-6, 10.0, xtol=1e-14))


def diag_width(N):
    return cell_levels(U, N, np.pi)[0] - cell_levels(U, N, 0.0)[0]


kappa0 = np.arcsinh(abs(U) / (2 * t))
E0 = -np.sqrt(4 * t**2 + U**2)
depth = -2 * t - E0
prefactor = 4 * U**2 / abs(E0)


def law_width(N):
    return prefactor * np.exp(-kappa0 * N)


# Host Green function: Brillouin-zone average against the closed form
k_grid = 2 * np.pi * np.arange(4000) / 4000
for kappa in (0.3, 0.9):
    energy = -2 * t * np.cosh(kappa)
    for n in (0, 1, 5):
        average = np.mean(np.cos(n * k_grid) / (energy + 2 * t * np.cos(k_grid)))
        closed = -np.exp(-kappa * n) / (2 * t * np.sinh(kappa))
        assert abs(average - closed) < 1e-11

# Isolated defect: a long open chain gives energy, decay rate and weight
sites, centre = 401, 200
chain = -t * (np.eye(sites, k=1) + np.eye(sites, k=-1))
chain[centre, centre] = U
chain_E, chain_V = np.linalg.eigh(chain)
state = np.abs(chain_V[:, 0])
measured_decay = np.log(state[centre + 5] / state[centre + 25]) / 20
central_weight = state[centre]**2
assert abs(chain_E[0] - E0) < 1e-11
assert abs(measured_decay - kappa0) < 1e-8
assert abs(central_weight - np.tanh(kappa0)) < 1e-10

# Exact equation and existence threshold against diagonalization
largest_error = 0.0
bound_cases = unbound_cases = 0
for shift in (-0.5, -1.6, -5.0):
    for N in (2, 3, 4, 6, 9, 14):
        for theta in (0.0, 0.7, 1.9, np.pi):
            lowest = cell_levels(shift, N, theta)[0]
            exists = N * abs(shift) > 2 * t * (1 - np.cos(theta))
            assert exists == (lowest < -2 * t)
            if exists:
                error = abs(lowest - bound_level(abs(shift), N, theta))
                largest_error = max(largest_error, error)
                bound_cases += 1
            else:
                unbound_cases += 1
assert largest_error < 1e-10
assert bound_cases > 10 and unbound_cases > 5

# Continuation into the host band, and a repulsive defect above the band
inside_count = 0
for energy in cell_levels(U, 7, 0.7):
    if abs(energy) < 2 * t:
        q = np.arccos(-energy / (2 * t))
        left = 2 * t * np.sin(q) * (np.cos(7 * q) - np.cos(0.7))
        assert abs(left - abs(U) * np.sin(7 * q)) < 1e-10
        inside_count += 1
assert inside_count == 6
for N in (5, 6):
    top = cell_levels(-U, N, 0.7)[-1]
    phase = 0.7 + np.pi * (N % 2)     # cos(phase) = (-1)^N cos(0.7)
    assert abs(top + bound_level(abs(U), N, phase)) < 1e-10

# The band rises from theta = 0 to theta = pi, so these are its edges
band = [cell_levels(U, 8, th)[0] for th in np.linspace(0, np.pi, 41)]
assert np.all(np.diff(band) > 0)
assert band[0] < E0 < band[-1]

# Asymptotic width: rate against the isolated wavefunction, then prefactor
width_rate = np.log(diag_width(26) / diag_width(34)) / 8
assert abs(width_rate - measured_decay) < 1e-5
assert abs(diag_width(30) / law_width(30) - 1) < 1e-5
hopping_width = 4 * abs(U) * state[centre] * state[centre + 30]
assert abs(diag_width(30) / hopping_width - 1) < 1e-5

# At theta = pi/2 only the square of the small exponential remains
shift_half = cell_levels(U, 16, np.pi / 2)[0] - E0
law_half = 2 * abs(U) * np.tanh(kappa0) * np.exp(-2 * kappa0 * 16)
assert abs(shift_half / law_half - 1) < 2e-3

# Smallest cell with a defect band narrower than 10 meV
N_needed = 2
while diag_width(N_needed) > 0.010:
    N_needed += 1

# ---- Sizes of neglected effects for the cell with N = 8 ----
N_ref = 8
L_ref = N_ref * spacing
W_ref = diag_width(N_ref)
free_B = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2
chain_B = t * spacing**2
chain_mass = free_B / chain_B


# Three dimensions: cubic lattice, same hopping and same depth of the level
def cubic_strength(M):
    c = np.cos(2 * np.pi * (np.arange(M) + 0.5) / M)
    host = -2 * t * (c[:, None, None] + c[None, :, None] + c[None, None, :])
    return 1 / np.mean(1 / (host + 6 * t + depth))


U_cubic = -cubic_strength(64)
assert abs(U_cubic + cubic_strength(48)) < 1e-5


def cubic_level(sign):
    """Lowest level; sign = +1 or -1 is the phase factor in each direction."""
    hop = -t * (np.eye(N_ref, k=1) + np.eye(N_ref, k=-1))
    hop[0, -1] = hop[-1, 0] = -t * sign
    one = np.eye(N_ref)
    H = (np.kron(np.kron(hop, one), one) + np.kron(np.kron(one, hop), one)
         + np.kron(np.kron(one, one), hop))
    H[0, 0] += U_cubic
    return np.linalg.eigvalsh(H)[0]


W_cubic = cubic_level(-1) - cubic_level(1)

# Valence band: two-band evanescent decay with the same band-edge mass.
# The formula takes the direct gap at the band edge, about 4 eV at silicon's
# conduction valley; the smaller gap used here overstates the effect in silicon.
gap = 1.1                                   # illustrative direct gap, eV
one_band_rate = np.sqrt(depth / chain_B)    # per nm
two_band_rate = np.sqrt(depth * (1 - depth / gap) / chain_B)
coupling = 1j * np.sqrt(chain_B * gap) * two_band_rate
two_band = np.array([[gap / 2, coupling], [coupling, -gap / 2]])
upper = np.max(np.linalg.eigvals(two_band).real)
assert abs(upper - (gap / 2 - depth)) < 1e-10
two_band_factor = np.exp((one_band_rate - two_band_rate) * L_ref)

# Anisotropic mass: decay lengths for rough silicon masses
mass_light, mass_heavy = 0.19, 0.92
length_light = np.sqrt(free_B / (mass_light * depth))
length_heavy = np.sqrt(free_B / (mass_heavy * depth))


# Charged cell: point charges on a cubic lattice in a uniform background
def image_constant(eta):
    r = np.arange(-6, 7)
    n2 = (r[:, None, None]**2 + r[None, :, None]**2 + r[None, None, :]**2)
    n2 = n2.ravel()
    n2 = n2[n2 > 0].astype(float)
    R, G2 = np.sqrt(n2), 4 * np.pi**2 * n2
    total = np.sum(erfc(eta * R) / R)
    total += np.sum(4 * np.pi / G2 * np.exp(-G2 / (4 * eta**2)))
    return -(total - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))


alpha = image_constant(2.0)
assert abs(alpha - image_constant(2.6)) < 1e-9
permittivity = 12.0                         # rough silicon value
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9    # eV nm
image_energy = alpha * coulomb / (2 * permittivity * L_ref)
thermal = const.k * 300 / const.e

print(f"hopping t = {t:.2f} eV, defect shift U = {U:.2f} eV")
print(f"site spacing d = {spacing:.2f} nm")
print(f"band-edge mass of chain = {chain_mass:.3f} m_e")
print(f"isolated level E0 = {E0:.4f} eV")
print(f"host band bottom = {-2*t:.4f} eV, depth = {depth:.4f} eV")
print(f"kappa0 = {kappa0:.5f} per site")
print(f"decay rate from eigenvector = {measured_decay:.5f} per site")
print(f"amplitude decay length = {spacing/kappa0:.4f} nm")
print(f"weight on defect site = {central_weight:.4f}")
print(f"width prefactor = {prefactor:.4f} eV")
print(f"threshold 4t/|U| = {4*t/abs(U):.2f} sites")
print(f"exact equation, largest error = {largest_error:.1e} eV")
print(f"cases with / without bound level = {bound_cases} / {unbound_cases}")
print("N, L (nm), exact width (meV), law (meV), exact/law")
for N in (4, 6, 8, 10, 12, 16, 20, 30):
    W, law = diag_width(N), law_width(N)
    print(f"{N:3d} {N*spacing:6.2f} {1e3*W:11.5f} {1e3*law:11.5f} {W/law:9.5f}")
print(f"N=4 upper band edge = {cell_levels(U, 4, np.pi)[0]:.4f} eV")
print(f"N=8 band edges = {band[0]:.4f}, {band[-1]:.4f} eV")
rate_small = np.log(diag_width(6) / diag_width(8)) / 2
print(f"width decay rate, N=6 to 8 = {rate_small:.5f} per site")
print(f"width decay rate, N=26 to 34 = {width_rate:.5f} per site")
for N in (8, 16):
    at_zero = 1e3 * (cell_levels(U, N, 0.0)[0] - E0)
    at_half = 1e3 * (cell_levels(U, N, np.pi / 2)[0] - E0)
    print(f"N={N} error at theta=0: {at_zero:.4f} meV")
    print(f"N={N} error at theta=pi/2: {at_half:.4f} meV")
print(f"N=16 law for error at pi/2 = {1e3*law_half:.4f} meV")
print(f"smallest N with width < 10 meV = {N_needed}")
print(f"its length = {N_needed*spacing:.2f} nm")
print(f"its width = {1e3*diag_width(N_needed):.3f} meV")
print(f"Neglected effects, N = {N_ref}, L = {L_ref:.2f} nm:")
print(f"cubic-lattice shift for equal depth = {U_cubic:.3f} eV")
print(f"cubic-lattice width = {1e3*W_cubic:.1f} meV")
print(f"cubic width / chain width = {W_cubic/W_ref:.3f}")
print(f"illustrative direct gap = {gap:.1f} eV")
print(f"two-band / one-band decay rate = {two_band_rate/one_band_rate:.3f}")
print(f"two-band change of exponential = factor {two_band_factor:.3f}")
for mass, length in ((mass_light, length_light), (mass_heavy, length_heavy)):
    print(f"mass {mass:.2f} m_e: decay length {length:.3f} nm, "
          f"exp(-L/length) = {np.exp(-L_ref/length):.5f}")
print(f"chain exp(-kappa0 N) = {np.exp(-kappa0*N_ref):.5f}")
print(f"cubic image constant = {alpha:.4f}, permittivity = {permittivity:.0f}")
print(f"image energy of unit charge = {1e3*image_energy:.1f} meV")
print(f"thermal energy at 300 K = {1e3*thermal:.2f} meV")
print("success")
```

Output:

```
hopping t = 2.00 eV, defect shift U = -1.60 eV
site spacing d = 0.27 nm
band-edge mass of chain = 0.261 m_e
isolated level E0 = -4.3081 eV
host band bottom = -4.0000 eV, depth = 0.3081 eV
kappa0 = 0.39004 per site
decay rate from eigenvector = 0.39004 per site
amplitude decay length = 0.6922 nm
weight on defect site = 0.3714
width prefactor = 2.3769 eV
threshold 4t/|U| = 5.00 sites
exact equation, largest error = 1.3e-14 eV
cases with / without bound level = 56 / 16
N, L (nm), exact width (meV), law (meV), exact/law
  4   1.08   776.16805   499.40194   1.55420
  6   1.62   272.01338   228.91268   1.18828
  8   2.16   111.84796   104.92754   1.06595
 10   2.70    49.16613    48.09602   1.02225
 12   3.24    22.20203    22.04595   1.00708
 16   4.32     4.63481     4.63199   1.00061
 20   5.40     0.97325     0.97321   1.00004
 30   8.10     0.01969     0.01969   1.00000
N=4 upper band edge = -3.7394 eV
N=8 band edges = -4.3533, -4.2414 eV
width decay rate, N=6 to 8 = 0.44436 per site
width decay rate, N=26 to 34 = 0.39004 per site
N=8 error at theta=0: -45.1305 meV
N=8 error at theta=pi/2: 2.3627 meV
N=16 error at theta=0: -2.2721 meV
N=16 error at theta=pi/2: 0.0045 meV
N=16 law for error at pi/2 = 0.0045 meV
smallest N with width < 10 meV = 15
its length = 4.05 nm
its width = 6.849 meV
Neglected effects, N = 8, L = 2.16 nm:
cubic-lattice shift for equal depth = -9.081 eV
cubic-lattice width = 97.5 meV
cubic width / chain width = 0.872
illustrative direct gap = 1.1 eV
two-band / one-band decay rate = 0.848
two-band change of exponential = factor 1.609
mass 0.19 m_e: decay length 0.807 nm, exp(-L/length) = 0.06873
mass 0.92 m_e: decay length 0.367 nm, exp(-L/length) = 0.00276
chain exp(-kappa0 N) = 0.04414
cubic image constant = 2.8373, permittivity = 12
image energy of unit charge = 78.8 meV
thermal energy at 300 K = 25.85 meV
success
```
